# Kinetic equation for Sauter-pulse pair creation and its Schwinger limit

## Form of the answer

Take $\hbar=c=m=1$, restoring $m$ where it helps. Rydberg units do not suit a process whose energy scale is $mc^2$. Let $F=eE$ be the force on the charge, along $z$. In a constant field the kinetic momentum is $q=p+Ft$, and shifting the origin of time by $p/F$ removes $p$. Mass and transverse momentum enter through $\varepsilon^2=m^2+p_\perp^2$ alone, as shown below. The final occupation $f$ of a mode is dimensionless, so it must have the form $f=g(\varepsilon^2/F)$.

Modes cross $q=0$ at the rate $F$, so the number of pairs per volume and time is

$$R=2F\int\frac{d^2p_\perp}{(2\pi)^3}\,g(\varepsilon^2/F)=F^2\times\text{function of }m^2/F ,$$

where 2 counts spin. Dynamics must supply $g$, which will turn out to be $g(x)=e^{-\pi x}$. Thus $\exp(-\pi m^2/eE)$ is an occupation; a rate also carries a prefactor.

The Sauter pulse $F(t)=F_0\,\mathrm{sech}^2(t/\tau)$ switches the field on and off and has an exact solution. Its kinetic momentum is

$$q(t)=p+a\tanh(t/\tau),\qquad a=F_0\tau .$$

The field is prescribed and uniform. Back-reaction, collisions and radiative corrections are omitted.

## From Dirac to the kinetic equation

For one momentum, $H=\alpha_zq+M$ with $M=\boldsymbol\alpha_\perp\!\cdot\mathbf p_\perp+\beta m$. The Dirac matrices anticommute, so $M^2=\varepsilon^2$ and $\alpha_zM=-M\alpha_z$. Take the two orthonormal vectors $e_j$ with $\alpha_ze_j=e_j$. Then $Me_j/\varepsilon$ has $\alpha_z=-1$, and each pair $(e_j,Me_j/\varepsilon)$ is closed under $H$. This gives two identical problems,

$$i\psi'=(q\sigma_z+\varepsilon\sigma_x)\psi,\qquad \omega=\sqrt{\varepsilon^2+q^2}.$$

Put $\cos\theta=q/\omega$, $\sin\theta=\varepsilon/\omega$. The eigenvectors for energies $\pm\omega$ are
$\chi_+=(\cos\frac\theta2,\sin\frac\theta2)$ and $\chi_-=(-\sin\frac\theta2,\cos\frac\theta2)$, with $\chi_\pm'=\pm\frac{\theta'}2\chi_\mp$. Differentiating $\cot\theta=q/\varepsilon$ gives

$$\theta'=-\lambda,\qquad \lambda=\varepsilon F(t)/\omega^2 .$$

Insert $\psi=c_+\chi_+e^{-i\Theta}+c_-\chi_-e^{i\Theta}$, $\Theta'=\omega$. The energy terms cancel, and projection leaves

$$c_+'=-\tfrac\lambda2c_-e^{2i\Theta},\qquad c_-'=\tfrac\lambda2c_+e^{-2i\Theta}.$$

The vacuum has the negative level filled: $c_-=1$, $c_+=0$. A transition leaves an electron and a hole, so $f=|c_+|^2$. Define $W=u+iv=-2c_+^*c_-e^{2i\Theta}$. Then $f'=2\,\mathrm{Re}(c_+^*c_+')=\lambda u/2$, and

$$W'=2i\omega W+\lambda(|c_-|^2-|c_+|^2)=2i\omega W+\lambda(1-2f).$$

Real and imaginary parts give the local kinetic system

$$f'=\tfrac12\lambda u,\quad u'=\lambda(1-2f)-2\omega v,\quad v'=2\omega u .$$

Solving for $W$ first, with $W=0$ initially, gives the memory form

$$f'(t)=\frac{\lambda(t)}2\int_{-\infty}^t\!dt'\,\lambda(t')[1-2f(t')]\cos\!\Big(2\!\int_{t'}^t\!\omega\,ds\Big).$$

The factor $1-2f$ is Pauli blocking. The local form avoids storing the history.

## The integration step

With $S=(u,v,1-2f)$ the system is a rotation:

$$S'=\boldsymbol\Omega\times S,\qquad \boldsymbol\Omega=(0,\lambda,2\omega).$$

Write this as $S'=A(t)S$ and seek a step $e^X$. Matching to the time-ordered series at first order gives $X_1=\int A$. At second order, $X_2+\frac12X_1^2=\iint_{s_1>s_2}A(s_1)A(s_2)$, so

$$X_2=\tfrac12\iint_{s_1>s_2}[A(s_1),A(s_2)].$$

Expand about the midpoint, $A=A_0+sA_1+s^2A_2+\dots$. Since $\iint_{s_1>s_2}(s_1-s_2)=h^3/6$,

$$X=hA_0+\tfrac{h^3}{12}A_2+\tfrac{h^3}{12}[A_1,A_0]+O(h^5).$$

There is no $h^4$ term: exchanging the end points inverts the step, so $X$ is odd in $h$. At the Gauss points $s=\mp\sqrt3h/6$, labelled 1 and 2, $s^2=h^2/12$. The mean of the two values of $A$ therefore reproduces the first two terms, and their commutator is $[A(2),A(1)]=(h/\sqrt3)[A_1,A_0]$ to leading order. Hence

$$X=\tfrac h2[A(1)+A(2)]+\tfrac{\sqrt3h^2}{12}[A(2),A(1)]+O(h^5).$$

For rotations the commutator corresponds to $\boldsymbol\Omega_2\times\boldsymbol\Omega_1$, which has an $x$ component only. The rotation vector is

$$\mathbf r=\Big(\tfrac{\sqrt3h^2}6(\lambda_2\omega_1-\omega_2\lambda_1),\ \tfrac h2(\lambda_1+\lambda_2),\ h(\omega_1+\omega_2)\Big).$$

The local error $O(h^5)$ accumulates to $O(h^4)$ over a fixed time.

```
input F0, tau, p, eps, h
S = (0, 0, 1);  t = -12 tau
while t < 12 tau:
    t1, t2 = t + h(1/2 - sqrt(3)/6), t + h(1/2 + sqrt(3)/6)
    for j = 1, 2:
        q  = p + F0 tau tanh(tj/tau)
        wj = sqrt(eps^2 + q^2)
        lj = eps F0 sech^2(tj/tau) / wj^2
    r = (sqrt(3) h^2 (l2 w1 - w2 l1)/6, h(l1+l2)/2, h(w1+w2))
    phi = |r|
    S = S + sin(phi)/phi r x S
          + (1-cos(phi))/phi^2 r x (r x S)
    t = t + h
return f = (1 - S_3)/2
```

Choose $h$ to divide the interval.

**Cost.** A mode needs $24\tau/h$ steps. In a long pulse $\omega$ grows to about $F_0\tau$ for central modes, so holding the phase $2\omega h$ below $\phi_{\max}$ takes about $48F_0\tau^2/\phi_{\max}$ steps. Modes are independent and can be advanced together. Storage per mode is constant if the path is not kept.

**Stability.** Every step is a rotation, so $|S|=1$ and $0\le f\le1$ up to rounding, for any $h$. This does not guarantee accuracy.

**Failure modes.**
- If $2\omega h$ approaches $2\pi$, the sampled phase cannot be distinguished from a slow one. Reduce $h$.
- Cutting the tails too early leaves an error in $W$ of order $\lambda/\omega$ at the cut. At $12\tau$ the field factor is about $4e^{-24}$.
- The subtraction $1-S_3$ loses a small $f$, because rounding errors accumulate over the steps. In the example below $|S|^2$ is off by up to $1.5\times10^{-14}$; in the long-pulse limit $f$ falls to that size for $F_0$ near $0.1\,m^2$. Since $|S|=1$, use $f=(u^2+v^2)/[2(1+S_3)]$ instead, which has no such subtraction.
- Reading $f$ during the pulse as a number of pairs is unjustified, as the example shows.

## Exact Bogoliubov coefficient

Eliminate the lower component. From $i\psi_1'=q\psi_1+\varepsilon\psi_2$ and $i\psi_2'=\varepsilon\psi_1-q\psi_2$,

$$\psi_1''+(\omega^2+iq')\psi_1=0 .$$

Let $z=\frac12(1+\tanh(t/\tau))$, so $z'=\frac2\tau z(1-z)$ and $q=p+a(2z-1)$. Subscripts $i,f$ on $q,\omega$ mean before and after the pulse: $q_{i,f}=p\mp a$. Define

$$\kappa=F_0\tau^2,\quad \delta=\tfrac\tau2(\omega_f-\omega_i),\quad \mu=-\tfrac{i\tau\omega_i}2,\quad \nu=\tfrac{i\tau\omega_f}2 .$$

A quadratic is fixed by its values at $z=0,1$ and its leading coefficient, so $\omega^2=\omega_i^2(1-z)+\omega_f^2z-4a^2z(1-z)$. Also $q'=(4a/\tau)z(1-z)$. With $D=z(1-z)\,d/dz$, the equation becomes

$$D^2\psi_1-[\mu^2(1-z)+\nu^2z+\kappa(\kappa-i)z(1-z)]\psi_1=0 .$$

Set $\psi_1=z^\mu(1-z)^\nu y(z)$ and $g=\mu-(\mu+\nu)z$. Then $D^2\psi_1$ yields $D^2y+2gDy+(g^2+Dg)y$ times the prefactor, where

$$g^2=\mu^2(1-z)+\nu^2z-(\mu+\nu)^2z(1-z),\quad Dg=-(\mu+\nu)z(1-z).$$

The end-point terms cancel. Dividing by $z(1-z)$ gives

$$z(1-z)y''+[1+2\mu-(2+2\mu+2\nu)z]y'-[(\mu+\nu)(\mu+\nu+1)+\kappa(\kappa-i)]y=0 .$$

This is the hypergeometric equation. Since $\mu+\nu=i\delta$, its parameters are

$$A=i(\delta-\kappa),\quad B=1+i(\delta+\kappa),\quad C=1-i\tau\omega_i .$$

The solution $y={}_2F_1(A,B;C;z)$ starts as $e^{-i\omega_it}$, a positive-energy state. The standard connection formula from $z=0$ to $z=1$ gives the late coefficient of $e^{+i\omega_ft}$,

$$G=\frac{\Gamma(C)\Gamma(A+B-C)}{\Gamma(A)\Gamma(B)},\qquad A+B-C=i\tau\omega_f .$$

The upper components of $\chi_\pm$ have squared moduli $(1\pm q/\omega)/2$. Normalizing both states, the transition probability is

$$f=|G|^2\frac{1+q_i/\omega_i}{1-q_f/\omega_f}.$$

Unitarity of the two-level evolution makes this downward probability equal to the upward one. Use $|\Gamma(1+iy)|^2=\pi y/\sinh\pi y$ and $|\Gamma(iy)|^2=\pi/(y\sinh\pi y)$. The factors outside the sinh functions are

$$\frac{\omega_i}{\omega_f}\,\frac{\kappa-\delta}{\kappa+\delta}\,\frac{\omega_f(\omega_i+q_i)}{\omega_i(\omega_f-q_f)} .$$

Put $X=\omega_f-q_f$, $Y=\omega_i+q_i$. Because $2a=q_f-q_i$,

$$\tfrac2\tau(\kappa-\delta)Y=[(\omega_i-q_i)-X]Y=\varepsilon^2-XY,$$
$$\tfrac2\tau(\kappa+\delta)X=[(\omega_f+q_f)-Y]X=\varepsilon^2-XY .$$

The factor is therefore 1, and

$$\boxed{f=\frac{\sinh\pi(\kappa+\delta)\,\sinh\pi(\kappa-\delta)}{\sinh(\pi\tau\omega_i)\,\sinh(\pi\tau\omega_f)}}$$

To avoid overflow, write $\sinh\pi y=\frac12e^{\pi y}(1-e^{-2\pi y})$ and combine the exponents before exponentiating.

For a short pulse at $p=0$, where $\delta=0$, let $\tau\omega_i$ and $\kappa$ be small. Then $f\to(\kappa/\tau\omega_i)^2=a^2/(\varepsilon^2+a^2)$. For a weak impulse, $a\ll\varepsilon$, this is $(F_0\tau/\varepsilon)^2$: a power law in the field, not Schwinger's exponential.

## Long pulses and rates

Fix $F_0$ and $s=p/a$ with $|s|<1$. For large $\tau$ each sinh becomes half an exponential, and $f\simeq\exp[2\pi\kappa-\pi\tau(\omega_i+\omega_f)]$. Use $\omega=|q|+\varepsilon^2/2|q|-\varepsilon^4/8|q|^3+\dots$ with $|q_{i,f}|=a(1\mp s)$. The terms $|q|$ cancel $2\pi\kappa$, leaving

$$\ln f=-\frac{\pi\varepsilon^2}{F_0(1-s^2)}+\frac{\pi\varepsilon^4}{8F_0^3\tau^2}\left[\frac1{(1+s)^3}+\frac1{(1-s)^3}\right]+\dots$$

The mode crosses $q=0$ when $\tanh(t/\tau)=-s$, and the force there is $F_0(1-s^2)$. The limit thus contains the local field at the crossing. At $s=p_\perp=0$ it is $\exp(-\pi m^2/F_0)$. The expansion fails near $|s|=1$, where $q_i$ or $q_f$ is not large.

For the peak rate, $\int d^2p_\perp e^{-\pi p_\perp^2/F}=F$ gives

$$R=\frac{2F}{(2\pi)^3}\,F\,e^{-\pi m^2/F}=\frac{(eE)^2}{4\pi^3}e^{-\pi m^2/eE}.$$

This is the mean pair-creation rate. The probability of no pair is $\prod(1-f)$ over momenta and spins, so vacuum decay replaces $f$ by $-\ln(1-f)=\sum_nf^n/n$. The Gaussian integral of the $n$th term supplies another $1/n$:

$$\Gamma_{\rm vac}=\frac{(eE)^2}{4\pi^3}\sum_{n=1}^\infty\frac{e^{-n\pi m^2/eE}}{n^2}.$$

At finite $\tau$, set $x=\pi p_\perp^2/F_0$, so $d^2p_\perp=F_0\,dx$ after the angular integral. Taking $f$ at $p=0$, for modes that cross $q=0$ at the peak field, gives $R=(F_0^2/4\pi^3)\int_0^\infty f\,dx$, which Gauss–Laguerre quadrature evaluates from a few kinetic runs.

## Worked example at $eE_0=m^2$

**One mode.** Take $\tau=2$, $p=0.5$, $p_\perp=0.6$. Then $\varepsilon^2=1.36$, $a=2$ and

$$\omega_i=\sqrt{1.36+1.5^2}=1.9000,\quad \omega_f=\sqrt{1.36+2.5^2}=2.7586,$$

with $\kappa=4$ and $\delta=0.8586$. The exponent $\pi(2\kappa-\tau\omega_i-\tau\omega_f)=-4.138$ already gives $f\simeq0.01595$. The full formula and the kinetic equation both give $0.01595075$.

During the pulse $f$ reaches $0.0513$ near the field maximum, about 3.2 times its final value. At $t=0.5\tau$ it is $0.0117$ and still falling, since $u<0$ there; at $t=\tau$ it is $0.0182$, above the final value. Slow driving accounts for the early rise: setting $W'\simeq0$ gives $v\simeq\lambda/2\omega$, then $u=v'/2\omega$ and $f'\simeq vv'/2$, hence $f\simeq(\lambda/4\omega)^2$. This part follows the field and disappears with it. At $t=-\tau$ the estimate gives $0.0011$ against the computed $0.0009$, but at $t=0$ it gives $0.020$ against $0.051$. It therefore does not describe the peak or what follows.

A four-component Dirac integration, projected on the same instantaneous states, tests both spins at eight times; the largest difference is $4.4\times10^{-11}$ in $f$. Agreement does not remove the basis dependence of the transient. Halving $h$ from $0.05$ to $0.025$ reduces the absolute error of the final $f$ from $1.80\times10^{-8}$ to $1.13\times10^{-9}$, a measured order of 4.00.

**Approach to Schwinger's exponential.** For $p=p_\perp=0$ the limit is $e^{-\pi}=0.043214$.

| $m\tau$ | kinetic $f$ | $f/e^{-\pi}$ |
|---|---|---|
| 1 | 0.073826 | 1.7084 |
| 4 | 0.045321 | 1.0488 |
| 16 | 0.043346 | 1.0031 |

The correction at $\tau=16$ is $\pi/(4\cdot16^2)=0.0031$, as observed. At $\tau=1$ it would be $0.79$ in $\ln f$, against the actual $0.54$, so the expansion is no longer useful.

The exponential law needs a second field. At $F_0=0.5$, $\tau=16$, the occupation is $0.00191348$. Between the two fields $1/F_0$ changes by 1, and the slope is

$$\ln(0.00191348/0.04334644)=-3.1203 .$$

The predicted slope is $-\pi+\pi(8-1)/(4\cdot16^2)=-3.1201$. The difference from $-\pi$ is thus the finite-pulse correction.

At $F_0=1$, $\tau=16$, the mode $p=8$ has $s=0.5$ and crosses $q=0$ at three quarters of the peak field. Its occupation is $0.01536$, close to $e^{-\pi/0.75}=0.01516$.

**Rates.** The mean peak rates at $\tau=8$ and $16$ are $3.563194\times10^{-4}$ and $3.503965\times10^{-4}\,m^4$. Removing the leading $1/\tau^2$ error gives

$$R_\infty\simeq\frac{4(3.503965)-3.563194}{3}\times10^{-4}=3.48422\times10^{-4}\,m^4,$$

against $3.48429\times10^{-4}\,m^4$ from the constant-field formula. The same extrapolation gives $3.52260\times10^{-4}\,m^4$ for vacuum decay, against $3.52267\times10^{-4}\,m^4$. The two rates differ by about 1.1%, mostly the $n=2$ term, which the calculation therefore resolves.

For the whole pulse, the pair density exceeds the time integral of the local constant-field rate by 4.01% at $\tau=8$ and 0.99% at $\tau=16$. The fourfold fall again shows a $1/\tau^2$ correction.

In SI units the peak field is $1.323\times10^{18}$ V/m. The constant-field mean rate is $4.70\times10^{54}\ \mathrm{m^{-3}\,s^{-1}}$, and the vacuum-decay rate is $4.75\times10^{54}\ \mathrm{m^{-3}\,s^{-1}}$. These are results for a maintained external field. If the created charges appreciably change that field, the kinetic equation must be coupled to Maxwell's equation for $E(t)$, and the Sauter solution no longer applies. The remaining values are in the numerical output.

## Numbers as computed

```
Natural units: hbar = c = m = 1
Mode: eE0 = 1.0 m^2, tau = 2.0 /m, p = 0.5 m, p_perp = 0.6 m
eps = 1.166190 m, wi = 1.900000 m, wf = 2.758623 m
kappa = 4.0000, delta = 0.858623 (dimensionless)
t/tau =  -2.0: f = 0.00000991
t/tau =  -1.0: f = 0.00087952
t/tau =  -0.5: f = 0.01120870
t/tau =   0.0: f = 0.05112885
t/tau =   0.5: f = 0.01171906
t/tau =   1.0: f = 0.01823475
t/tau =   2.0: f = 0.01585460
t/tau =  12.0: f = 0.01595075
largest f = 0.051252 at t/tau = 0.020
exact final f = 0.01595075
largest difference from Dirac equation in f = 4.4e-11
largest error of |S|^2 = 1.5e-14
u at t = tau/2: local -0.149800, memory integral -0.149798
step h = 0.1 /m: error of final f = 2.87e-07
step h = 0.05 /m: error of final f = 1.80e-08
step h = 0.025 /m: error of final f = 1.13e-09
measured order of the algorithm = 4.00
p = p_perp = 0, eE0 = 1.0 m^2: exp(-pi m^2/eE0) = 0.04321392
tau =  1.0 /m: kinetic f = 0.07382615, exact f = 0.07382615, f/limit = 1.70839
tau =  2.0 /m: kinetic f = 0.05148227, exact f = 0.05148228, f/limit = 1.19134
tau =  4.0 /m: kinetic f = 0.04532113, exact f = 0.04532113, f/limit = 1.04876
tau =  8.0 /m: kinetic f = 0.04374335, exact f = 0.04374335, f/limit = 1.01225
tau = 16.0 /m: kinetic f = 0.04334644, exact f = 0.04334644, f/limit = 1.00307
eE0 = 0.5 m^2, tau = 16 /m: kinetic f = 0.00191348
slope of ln f against m^2/eE0 = -3.12030; -pi = -3.14159
slope with 1/tau^2 correction = -3.12012
tau = 16 /m, p = 8.0 m: kinetic f = 0.01535738, local-field limit = 0.01516462
its ln(f/limit) = 0.01263, predicted 0.01273
tau =  8.0 /m: mean pair rate = 3.563194e-04 m^4, vacuum decay = 3.602888e-04 m^4
tau = 16.0 /m: mean pair rate = 3.503965e-04 m^4, vacuum decay = 3.542674e-04 m^4
extrapolated: mean pair rate = 3.484223e-04 m^4, vacuum decay = 3.522603e-04 m^4
constant field: mean pair rate = 3.484288e-04 m^4, vacuum decay = 3.522671e-04 m^4
tau =  8.0 /m: pair density = 2.220114e-03 m^3, local-rate integral = 2.134500e-03 m^3, excess = 4.011 %
tau = 16.0 /m: pair density = 4.311444e-03 m^3, local-rate integral = 4.269001e-03 m^3, excess = 0.994 %
field eE0 = m^2 in SI = 1.3233e+18 V/m
tau = 16 /m in SI = 2.0609e-20 s
constant-field mean pair rate = 4.6975e+54 m^-3 s^-1
constant-field vacuum decay = 4.7493e+54 m^-3 s^-1
```
